# How Ammonia Lifts Nitrogen's Chemical Potential on GaN above the N2 Limit

A calculated phase diagram of a GaN surface has the nitrogen chemical potential $\mu_N$ on its axis, and someone must decide where that axis ends. If it ends at equilibrium with N$_2$ gas, the nitrogen-rich structures that matter under ammonia may be cut off. If it runs up to the value obtained from ammonia and hydrogen, it may include structures that the growing surface never reaches. The choice depends on a competition of rates at the surface.

## Two gases, two values

Let $\mu_N$ be counted from half the ground-state energy of N$_2$, zero-point energy included. Suppose that the surface exchanges nitrogen and hydrogen with the gas through

$$\mathrm{NH_3(g)}\rightleftharpoons \mathrm{N(surface)}+\tfrac32\,\mathrm{H_2(g)} ,$$

while N$_2$ neither forms nor dissociates. Moving $dn$ nitrogen atoms from ammonia to the surface changes the Gibbs energy by

$$dG=\left(\mu_N+\tfrac32\mu_{H_2}-\mu_{NH_3}\right)dn .$$

At the minimum the bracket vanishes, so that

$$\mu_N=\mu_A\equiv\mu_{NH_3}-\tfrac32\mu_{H_2}.$$

If instead the surface is in equilibrium with N$_2$, the reaction $2\mathrm N\rightleftharpoons \mathrm{N_2}$ gives $\mu_N=\mu_{lim}\equiv\tfrac12\mu_{N_2}$. The two values differ by

$$A=\mu_A-\mu_{lim}=\mu_{NH_3}-\tfrac32\mu_{H_2}-\tfrac12\mu_{N_2}.$$

This is the free energy released per molecule by $\mathrm{NH_3}\to\frac12\mathrm{N_2}+\frac32\mathrm{H_2}$. The excess that ammonia can impose is therefore the driving force of the decomposition that has not taken place. At full gas equilibrium $A=0$ and the excess is gone.

For an ideal gas of molecules with mass $m$, ground-state energy $E_0$ and partial pressure $p$,

$$\mu=E_0-kT\ln\left[\frac{kT}{p}\left(\frac{2\pi mkT}{h^2}\right)^{3/2}q_{rot}\,q_{vib}\right],$$

where $q_{vib}$ is counted from the ground state. Since $A$ is minus the reaction free energy, its temperature derivative at fixed pressures is the reaction entropy. That entropy is positive here, because one molecule becomes two, so heating raises $A$.

Take 1300 K, where $kT=0.112$ eV, with NH$_3$, H$_2$ and N$_2$ at 100 Torr each. With rough molecular constants, $\mu_{NH_3}=-3.524$ eV and $\mu_{H_2}=-2.168$ eV, so

$$\mu_A=-3.524+1.5\times2.168\approx-0.27\ \text{eV}.$$

The N$_2$ limit is $-1.50$ eV, hence $A\approx1.23$ eV. Tabulated thermochemical data lower $\mu_{NH_3}$ and $\mu_{H_2}$ by about 0.01 eV each and leave $\mu_A$ and $A$ unchanged to the digits shown. In this gas $A$ changes sign near 395 K. Below that temperature ammonia is the stable form, and equilibrium with it would put $\mu_N$ below the N$_2$ limit.

The line $\mu_N=0$ is a different limit: it belongs to N$_2$ without thermal free energy. The ammonia value above exceeds N$_2$ gas at the same temperature by more than 1 eV and still lies below zero. It reaches zero if H$_2$ is lowered to about 20 Torr with NH$_3$ held at 100 Torr. If zero is set by the electronic energy of N$_2$ alone, all values shift by half its zero-point energy.

## Which gas wins at the surface

The surface is modelled by independent, equivalent sites with nitrogen coverage $\theta$, for which

$$\mu_N=e_{half}+kT\ln\frac{\theta}{1-\theta}.$$

Here $e_{half}$ is the value of $\mu_N$ at half coverage. Let ammonia deliver nitrogen at rate $R$ per empty site, and let adsorbed nitrogen return to ammonia at rate $k_{ret}$ per atom. Hydrogen exchange is taken to be fast. When ammonia exchange alone is in equilibrium, $\mu_N=\mu_A$ and $R(1-\theta)=k_{ret}\theta$. Detailed balance therefore fixes

$$k_{ret}=R\,\frac{1-\theta}{\theta}\bigg|_{\mu_N=\mu_A}=R\,e^{(e_{half}-\mu_A)/kT}.$$

Both $R$ and $e^{\mu_A/kT}$ are proportional to the ammonia pressure, which cancels. The hydrogen pressure remains: $k_{ret}\propto p_{H_2}^{3/2}$ if $R$ does not depend on hydrogen.

Recombination occurs $k\theta^2$ times per site and second, and each event removes two atoms. Its reverse must balance it when $\theta/(1-\theta)=a_2\equiv e^{(\mu_{lim}-e_{half})/kT}$. Growth removes nitrogen into the crystal at rate $g$. The steady state is

$$R(1-\theta)-k_{ret}\theta=2k\left[\theta^2-a_2^2(1-\theta)^2\right]+g .$$

Substituting $\theta/(1-\theta)=e^{(\mu_N-e_{half})/kT}$ in both reverse terms gives

$$R(1-\theta)\left[1-e^{(\mu_N-\mu_A)/kT}\right]=2k\theta^2\left[1-e^{2(\mu_{lim}-\mu_N)/kT}\right]+g .$$

Take $A>0$ and no growth. If $\mu_N$ were above $\mu_A$, the left side would be negative and the right side positive. If it were below $\mu_{lim}$, the signs would be reversed. So $\mu_N$ lies between the two gas values, and the rates decide where.

In this balance $g$ is an imposed rate, and a large enough $g$ pulls $\mu_N$ below the N$_2$ limit; a real crystal stops growing once $\mu_N$ falls to the stability edge of GaN discussed at the end. At $\mu_N=\mu_{lim}$ the recombination term vanishes and the net ammonia supply is $R(1-\theta_2)(1-e^{-A/kT})$, with $\theta_2=a_2/(1+a_2)$. As $\theta$ rises, supply falls and net loss to N$_2$ rises, so $\mu_N$ stays above $\mu_{lim}$ if $g$ is smaller than this supply.

To be above the limit is a weaker condition than to be close to $\mu_A$. For the latter, consider nearly full coverage. Set $\theta\approx1$ in the loss terms and drop the N$_2$ dissociation term, which contains $(1-\theta)^2$:

$$R(1-\theta)\approx k_{ret}+2k+g .$$

Since $\mu_N\approx e_{half}-kT\ln(1-\theta)$,

$$\mu_N\approx e_{half}+kT\ln\frac{R}{k_{ret}+2k+g}.$$

Taking $k_{ret}$ out of the denominator, and using $e_{half}+kT\ln(R/k_{ret})=\mu_A$, gives

$$\boxed{\mu_N\approx\mu_A-kT\ln(1+\phi),\qquad \phi=\frac{2k+g}{k_{ret}}}$$

Ammonia imposes its potential when an adsorbed atom returns to ammonia much more often than it leaves as N$_2$ or is built into the crystal. A gas that cracks slowly is not sufficient, because the surface itself could catalyse the loss.

## How large the effect is

The surface inputs are a reaction probability of $10^{-3}$ on an empty site, $e_{half}=-1.0$ eV, and recombination with prefactor $10^{13}$ s$^{-1}$ and barrier 3.5 eV. Ammonia strikes each site $2.1\times10^7$ times per second, so $R=2.1\times10^4$ s$^{-1}$ and

$$k_{ret}=2.1\times10^4\,e^{(-1.0+0.271)/0.112}\approx31\ \text{s}^{-1}.$$

The loss to N$_2$ is $2k=0.54$ s$^{-1}$. Growth at 2 µm/h takes 2.14 layers per second. Therefore

$$\phi=\frac{0.54+2.14}{31.3}=0.086,\qquad kT\ln(1+\phi)=0.009\ \text{eV}.$$

The surface settles at $\mu_N=-0.28$ eV, **1.22 eV (118 kJ/mol) above the N$_2$ limit**. Most of the small loss comes from growth. Nitrogen coverage is 0.998, against 0.011 at the N$_2$ limit, so for this site energy the choice of limit reverses the predicted termination. To pull $\mu_N$ down to the N$_2$ limit, growth would have to consume about $2\times10^4$ layers per second in this model. This is a formal figure: gas diffusion could not supply it, and GaN would cease to be stable before that point.

An ideal N$_2$ gas with the same $\mu_N$ would need a fugacity of about $4\times10^8$ bar. This is a way of expressing 1.22 eV; no such pressure exists in the reactor. The surface is in a driven steady state that slowly turns ammonia into N$_2$.

Lowering the recombination barrier, with all other inputs fixed (the gas pressures at the surface and the growth rate included), removes the block:

| Barrier (eV) | $\mu_N$ (eV) | Above N$_2$ limit (eV) |
|---:|---:|---:|
| 3.5 | −0.28 | 1.22 |
| 3.0 | −0.38 | 1.12 |
| 2.0 | −1.14 | 0.36 |
| 1.0 | −1.50 | 0.003 |

Loss to N$_2$ equals return to ammonia at a barrier of 3.05 eV. Well below that the coverage falls and the boxed formula no longer applies. At 2.0 eV, for example, $2k\approx3.5\times10^5$ s$^{-1}$, and the balance $R(1-\theta)\approx2k\theta^2$ gives $\theta\approx0.22$. Then $\mu_N\approx-1.0+0.112\ln(0.22/0.78)\approx-1.14$ eV, as in the table.

## Hydrogen-poor gas

The expression for $\mu_A$ grows without bound as hydrogen is removed, but the surface does not follow. Keep NH$_3$ at 100 Torr and change H$_2$ to 1 Torr and N$_2$ to 199 Torr. Then $\mu_A$ rises by $1.5\,kT\ln100=0.77$ eV to 0.50 eV. The return rate falls by $100^{3/2}=1000$ to 0.031 s$^{-1}$, so $\phi\approx86$. The loss is $0.112\ln87\approx0.50$ eV, and the surface stays near $\mu_N=0.00$ eV. Using $\mu_A$ here would overstate $\mu_N$ by half an electronvolt.

For $k_{ret}\ll2k+g$ the high-coverage result becomes

$$\mu_N\to e_{half}+kT\ln\frac{R}{2k+g},$$

which is 0.004 eV here. This ceiling does not depend on hydrogen as long as $R$ does not; adsorbed hydrogen that blocks sites would change it. Its closeness to zero follows from the chosen inputs and has no general meaning. The value is still 1.47 eV above the N$_2$ limit of this gas, $-1.46$ eV.

## When ammonia reacts in several steps

Ammonia loses its hydrogen through adsorbed NH$_2$ and NH, and adsorbed H must leave as H$_2$. For a step with forward rate $f$, backward rate $b$ and net rate $r=f-b$, mass action with detailed balance gives a free-energy drop

$$\Delta=kT\ln\frac fb=-kT\ln\left(1-\frac rf\right).$$

The three hydrogen-removal steps together give $\Delta_1+\Delta_2+\Delta_3=\mu_{NH_3}-\mu_N-3\mu_H$. Desorption of H$_2$ gives $\Delta_4=2\mu_H-\mu_{H_2}$. Adding $\frac32\Delta_4$ cancels $\mu_H$:

$$\mu_N=\mu_A-\Delta_1-\Delta_2-\Delta_3-\tfrac32\Delta_4 .$$

When nitrogen flows on balance from ammonia to the surface, a bottleneck in any of these steps lowers $\mu_N$, including slow hydrogen desorption.

A mean-field network of these steps was solved without growth, with $\mu_{NH_3}=4kT$ and $\mu_{H_2}=\mu_{N_2}=0$, so that $\mu_A=4kT$ and $\mu_{lim}=0$. The free energies of NH$_2$, NH, N and H were 3, 2, 2 and 1 $kT$. Each forward or backward rate is a prefactor times $e^{G/kT}$ times the coverages of the adsorbates and empty sites that take part, where $G$ is the summed free energy of the species consumed (for a gas, its chemical potential). This form obeys detailed balance. The four steps share one prefactor. With recombination prefactors of 0, 0.01 and $10^4$ times that value, $\mu_N$ was 4.00, 2.13 and 0.00 $kT$. In the middle case the step losses, evaluated from the N$_2$ release rate, account for the whole drop. A small recombination constant is thus no guarantee; the rates must be compared. The free energies chosen for the adsorbates set their coverages but do not affect these values of $\mu_N$. Dividing every rate by the square of the empty-site coverage leaves only the chemical potentials and the prefactors. This cancellation belongs to the assumed form of the rates; on a real surface the prefactors and barriers can change with the binding energies.

## Relation to a real reactor

The temperature, pressures and growth rate are rough values in the regime of GaN vapour-phase epitaxy. Equal gas pressures are a convenience. The reaction probability, site energy and recombination barrier are model inputs, and they are the weak point. Each of the following changes is made alone:

- A reaction probability of $10^{-5}$ gives $\mu_N=-0.52$ eV.
- A site energy of $-1.5$ eV gives $-0.51$ eV.
- A repulsion of 0.3 eV at full coverage, which also eases recombination, gives $-0.29$ eV.

All three remain about 1 eV or more above the N$_2$ limit. Real surfaces also carry hydrogen, NH$_x$ groups and gallium adatoms, which breaks the assumption of a single adsorbate on equivalent sites. Lowering the site energy by half an electronvolt moves $\mu_N$ by 0.23 eV in this gas and by the full 0.50 eV in the hydrogen-poor gas; raising it by the same amount moves $\mu_N$ by only 0.01 eV in this gas. The changes also compound: a reaction probability of $10^{-5}$ together with a site energy of $-1.5$ eV gives $-1.01$ eV, only about 0.5 eV above the N$_2$ limit. These shifts indicate the sensitivity but do not bound the error.

Cracking in the gas matters less than one might expect, because $A$ depends on composition through logarithms. At fixed total pressure, $A$ is 1.20 eV after 10% of the ammonia has cracked and 0.84 eV after 90%. It vanishes when a fraction of about $6\times10^{-5}$ is left. Direct bond breaking with a rough barrier of 4.6 eV and prefactor $10^{15}$ s$^{-1}$ would crack about 0.15% in one second. These values describe the high-pressure limit; at a few hundred Torr collisions supply the energy too slowly, and much less is cracked this way. Hot walls and radical chains are not included and can crack more.

Reaction at the surface adds about 0.06 Torr of H$_2$ across a 10 mm boundary layer with a diffusivity of 10 cm$^2$/s. That is negligible beside 100 Torr and 6% of 1 Torr, but it holds for the 3.5 eV barrier only. The same layer can deliver at most about $7\times10^3$ NH$_3$ molecules per site and second from 100 Torr, while the 2.0 eV row of the table consumes $R(1-\theta)\approx1.6\times10^4$. For barriers near 2.5 eV and below, ammonia is depleted and hydrogen accumulates at the surface; at 2.0 eV this lowers $\mu_N$ by about 0.08 eV more.

## What to do in a calculation

Mark both $\frac12\mu_{N_2}(T,p)$ and $\mu_A(T,p)$ on the axis, and state the hydrogen pressure. Compute the molecules consistently with the surface: an error in the ammonia decomposition energy enters $A$ in full. For hydrogenated structures use $\mu_H=\frac12\mu_{H_2}$, provided that hydrogen exchange is fast.

Then estimate $\phi$. If it is small and coverage is high, $\mu_A$ describes the surface. If it is not, take $\mu_N$ from the rate balance. When the rates are unknown, show the range between the two gas values; without growth, and for $A>0$, the model places the surface inside it. Mark also the edge $\mu_N=\mu_{GaN}-\mu_{Ga}$, with $\mu_{Ga}$ taken for liquid gallium. Below it bulk GaN is unstable against liquid gallium. At 1300 K the measured equilibrium N$_2$ pressure over GaN and liquid gallium is tens of bar, which puts the edge near $-1.2$ eV, about 0.3 eV above the N$_2$ limit at 100 Torr. The 1.0 eV row of the table lies below this edge and does not describe a growing crystal. The numerical output below lists most of the values used here.

## Calculated quantities

```
Temperature: 1300 K
kT: 0.112 eV
NH3, H2, N2 pressures: 100, 100, 100 Torr
NH3 ground-state energy from N2, H2 (rough input): -0.4 eV
mu(NH3): -3.524 eV
mu(H2): -2.168 eV
N2 limit, half mu(N2): -1.501 eV
Ammonia value mu_A: -0.2709 eV
Affinity A: 1.23 eV
Temperature where A changes sign: 395 K
H2 pressure where mu_A = 0: 19.9 Torr
Site energy e_half (input): -1 eV
Site density: 11.3 per nm2
NH3 arrivals per site: 2.1e+07 1/s
Reaction probability (input): 0.001
Reactive arrival rate R per empty site: 2.1e+04 1/s
Return rate to ammonia k_ret: 31.3 1/s
Recombination prefactor, barrier: 1e+13 1/s, 3.5 eV
Loss rate to N2, 2k: 0.54 1/s
Growth: 2.0 um/h = 2.14 layers/s
phi: 0.0856
Steady mu_N: -0.2802 eV
Steady mu_N below mu_A by: 0.00921 eV
Steady mu_N above N2 limit by: 1.22 eV
Steady N coverage: 0.9984
N coverage at the N2 limit: 0.0113
Formal equivalent N2 fugacity: 3.9e+08 bar
Growth rate that would pull mu_N to N2 limit: 2.07e+04 layers/s
Barrier where 2k = k_ret: 3.05 eV
Barrier 3.5 eV: mu_N = -0.280 eV, above N2 limit by 1.220 eV
Barrier 3.0 eV: mu_N = -0.376 eV, above N2 limit by 1.124 eV
Barrier 2.0 eV: mu_N = -1.144 eV, above N2 limit by 0.356 eV
Barrier 1.0 eV: mu_N = -1.497 eV, above N2 limit by 0.003 eV
Barrier 0.5 eV: mu_N = -1.500 eV, above N2 limit by 0.000 eV
H2-poor gas: H2 1 Torr, N2 199 Torr
H2-poor mu_A: 0.5029 eV
H2-poor return rate: 0.0313 1/s
H2-poor steady mu_N: 0.00306 eV
H2-poor N2 limit: -1.462 eV
Kinetic ceiling of mu_N without H2: 0.00436 eV
Affinity with 10% of NH3 cracked: 1.195 eV
Affinity with 90% of NH3 cracked: 0.8366 eV
NH3 fraction left at full gas equilibrium: 6.2e-05
Cracked in 1 s by bond breaking (4.6 eV, 1e15 1/s): 0.0015
Network (kT units), N2 release off, slow, fast: 4.000, 2.134, 0.000
Neglected: rotational quantization, shift of A: 0.0035 eV
Neglected: gas non-ideality (40 cm3/mol): 1.7e-05 eV
Neglected: repulsion 0.3 eV, mu_N becomes: -0.295 eV
Reaction probability 1e-5, mu_N becomes: -0.525 eV
Site energy -1.5 eV, mu_N becomes: -0.51 eV
H2 build-up (10 mm layer, D = 10 cm2/s): 0.061 Torr
```
